Thickness of the ion-matrix layer in plasma implantation, derived twice, part 1

(Sections cited here and not found follow in the second part.)

## First half: Poisson's equation from the edge to the wall

A flat electrode stands in a plasma that holds 10¹⁰ singly charged ions per cm³ and as many electrons, with an electron temperature of 3 eV. The natural shielding distance of this plasma, its Debye length, is 0.129 mm. Yet when the electrode is brought to −20 kV, the formula derived below says that electrons are cleared from a layer 14.9 mm thick, about 115 Debye lengths. Why is the layer so much thicker than the shielding distance, and what sets its size?

The answer lies in what is left behind. Electrons are light and leave the neighbourhood of a negative electrode quickly. Ions are heavy and at first stay where they were. The electrode then faces a layer of bare positive charge, called the ion matrix, and this layer must carry the whole applied voltage. The charge density in it cannot exceed what the plasma supplied, so a large voltage needs a thick layer.

**The model and its conventions**

Let x be the distance from the electrode surface, with the plasma on the side x > 0. All quantities depend on x alone, which requires an electrode much wider than the layer is thick. The symbols are:

- e, the elementary charge, taken positive;
- ε₀, the vacuum permittivity;
- n, the ion density before the pulse, uniform in this half;
- V, the positive magnitude of the voltage between electrode and plasma;
- φ(x), the electrostatic potential, set to zero in the undisturbed plasma;
- E = −dφ/dx, the field component along +x;
- s, the position of the layer's edge.

The electrode is therefore at φ(0) = −V. The voltage is counted from the plasma and not from the chamber wall. SI units are used in the equations, and practical units for the numbers.

The moment of interest is "immediately after the electrons have left". This means that the electrons have come to rest in their new arrangement while the ions have not yet moved. The idealised charge density is then

ρ = e n for 0 < x < s,

ρ = 0 for x > s.

The first line counts ions alone. In the second, the ion and electron charges cancel.

**Integrating twice**

Poisson's equation in the bare layer is

d²φ/dx² = −ρ/ε₀ = −e n/ε₀.

Two conditions hold at the edge. The potential is continuous and equals the plasma value, so φ(s) = 0. The field also vanishes there, E(s) = 0, for two reasons. In the plasma beyond the edge, mobile electrons would move in any remaining field until they had cancelled it. And at the edge itself there is no sheet of surface charge, so the field cannot jump.

Since E = −dφ/dx, Poisson's equation can be written as

dE/dx = e n/ε₀.

Integrate from a point x inside the layer up to s:

E(s) − E(x) = (e n/ε₀)(s − x).

With E(s) = 0 this becomes

E(x) = −(e n/ε₀)(s − x).

The minus sign says that the field points towards the electrode, as it must if positive ions are to be pulled onto a negative surface. Its magnitude grows linearly from zero at the edge to its largest value at the wall.

For the potential, use dφ/dx = −E = (e n/ε₀)(s − x) and integrate again from x to s. With y as the integration variable,

φ(s) − φ(x) = (e n/ε₀) ∫ₓˢ (s − y) dy.

The integral is the area of a triangle with both legs equal to s − x, so it is (s − x)²/2. With φ(s) = 0,

φ(x) = −(e n/2ε₀)(s − x)².

Both edge conditions have now been used, and a second-order equation has no further constants to adjust. The remaining condition, φ(0) = −V, therefore fixes the one quantity still unknown, the position of the edge:

−V = −(e n/2ε₀) s².

Multiplying by −2ε₀/(e n) and taking the positive root gives

s₀ = √(2ε₀V/(e n)).

The subscript marks this ideal value, for uniform and motionless ions and a sharp edge.

**Numbers and limits**

For V = 20 kV and n = 10¹⁰ cm⁻³ = 10¹⁶ m⁻³,

s₀² = 2 × (8.854 × 10⁻¹² F/m) × (2 × 10⁴ V) / [(1.602 × 10⁻¹⁹ C) × (10¹⁶ m⁻³)] = 2.21 × 10⁻⁴ m²,

s₀ = 14.87 mm = 1.487 cm.

As a test, Poisson's equation was integrated numerically from a trial edge to the wall, and the edge was moved until the drop was 20 kV. This also gave 14.868 mm.

The field at the wall follows from the linear profile. Its magnitude is e n s₀/ε₀, and since e n/ε₀ = 2V/s₀², this equals

|E(0)| = 2V/s₀ = 2 × 20 kV / 1.487 cm = 26.9 kV/cm.

It is twice the average field V/s₀, because a field that rises linearly from zero has an average of half its maximum. At half depth, s₀ − x = s₀/2, and the potential is one quarter of its wall value, −5 kV. Three quarters of the voltage thus falls across the half of the layer next to the electrode. The number of bare ions per area is

n s₀ = 10¹⁰ cm⁻³ × 1.487 cm = 1.49 × 10¹⁰ cm⁻².

The thickness grows as √V and not as V. A thicker layer holds more charge, and this charge also lies farther from the wall, so the voltage rises with the square of the thickness. At fixed V, a plasma four times denser has a layer half as thick. As n tends to zero the formula gives an unlimited thickness. It stops applying before that, when s₀ reaches the distance to the opposite chamber wall and no field-free plasma remains to supply the edge conditions.

The ion mass does not appear. It decides how long the picture lasts, but not how thick the layer is.

**How the electrons leave**

The static calculation does not show that the electrons reach this arrangement. A simple model, in which the charge on the electrode is prescribed, gives a time scale for their motion and shows why a sudden pulse does not lead straight to the static layer.

Suppose that the electrons are cold and the ions fixed, and that a negative charge of magnitude e n s₀ per area appears suddenly on the electrode and then stays constant. Consider an electron that starts at position a and has moved to a + ξ. If electrons keep their order, those that began between the wall and a are still on its wall side. The charge per area on that side is then

−e n s₀ + e n (a + ξ) − e n a = e n (ξ − s₀).

The three terms are the wall charge, the ions now passed, and the electrons still behind. There is no field inside the metal, so Gauss's law gives E = e n (ξ − s₀)/ε₀ at the electron. Its equation of motion, with mass m and charge −e, is

m d²ξ/dt² = −e E = (e² n/ε₀)(s₀ − ξ).

With the electron plasma frequency defined by ωₑ² = e²n/(ε₀m), this reads

d²ξ/dt² = ωₑ²(s₀ − ξ).

The starting position a has dropped out. All electrons move together, which justifies the assumption that they keep their order. Starting from rest at ξ = 0, the solution is

ξ = s₀(1 − cos ωₑt).

The electrons have cleared the layer when ξ = s₀, after a quarter period π/(2ωₑ). Here 1/ωₑ = 0.177 ns, so this takes 0.28 ns. They do not stop there. Their speed at that moment is ωₑs₀, and their kinetic energy is

½ m ωₑ² s₀² = e² n s₀²/(2ε₀) = eV,

where the last step uses the formula for s₀. They run on to ξ = 2s₀ and swing back. A simulation with electron sheets, in which each field was found by counting the charges on the wall side, gave displacements of 1.000 s₀ and 2.000 s₀ after a quarter and a half period. The energy eV is 3.9% of the electron's rest energy, so the use of Newtonian mechanics is itself slightly approximate in this sudden case.

A truly sudden step of the wall charge therefore produces an oscillation about the ion-matrix state and not the state itself. The static layer requires either damping or a gentler rise. Let the wall charge grow linearly during a time t_r, so that s₀ in the equation of motion is replaced by s₀t/t_r. The solution that starts from rest is

ξ = s₀[t/t_r − sin(ωₑt)/(ωₑt_r)].

To check it, differentiate twice: the left side is s₀ωₑ sin(ωₑt)/t_r, and ωₑ² times the difference s₀t/t_r − ξ is the same. During the rise the electrons follow the growing layer with an error of at most s₀/(ωₑt_r).

When the rise ends, this error and the leftover velocity start a free oscillation. At that moment the displacement from s₀ is −s₀ sin(ωₑt_r)/(ωₑt_r), and the velocity divided by ωₑ is s₀[1 − cos(ωₑt_r)]/(ωₑt_r). The amplitude is the root of the sum of their squares. Since sin²θ + (1 − cos θ)² = 2 − 2cos θ = 4 sin²(θ/2), the amplitude is

(2s₀/ωₑt_r) |sin(ωₑt_r/2)| ≤ 2s₀/(ωₑt_r).

For t_r = 10 ns, ωₑt_r = 10/0.1773 = 56, and the bound is 3.5% of s₀. A wall charge that rises slowly on the electron scale brings the electrons close to the static state even without damping.

**Warm electrons and the meaning of the edge**

Electrons with a temperature do not end at a sharp plane. Let T be the electron temperature expressed in volts, here 3 V, and suppose that the electrons have reached thermal equilibrium in the potential. Their density is then n exp(φ/T), and with fixed ions Poisson's equation becomes

d²φ/dx² = −(e n/ε₀)[1 − exp(φ/T)].

Multiply both sides by dφ/dx. The left side is the derivative of ½(dφ/dx)², and the right side is also a total derivative, so that

½(dφ/dx)² = −(e n/ε₀)[φ − T exp(φ/T)] + C.

Far out in the plasma φ and dφ/dx both vanish, which gives 0 = e n T/ε₀ + C, or C = −e n T/ε₀. Hence

½(dφ/dx)² = (e n/ε₀){−φ − T[1 − exp(φ/T)]}.

At the wall φ = −V, and the square of the field is

E(0)² = (2e n/ε₀){V − T[1 − exp(−V/T)]}.

By Gauss's law, ε₀|E(0)| is the net positive charge per area in front of the wall. Dividing it by e n defines a thickness s_q, that of a fully bare layer with the same charge:

s_q = ε₀|E(0)|/(e n) = s₀ √{1 − (T/V)[1 − exp(−V/T)]}.

For eV much larger than the thermal energy, the root is close to 1 − T/(2V). In the example this is a reduction of 0.0075%. The formula was tested against a numerical solution of the nonlinear equation at V/T = 5 and 50, with agreement to 2 parts in 10⁴. The case V/T = 5 is a demanding one, since the reduction there is about a tenth.

In the opposite limit, V much smaller than T, the expansion exp(−V/T) ≈ 1 − V/T + V²/(2T²) turns the curly bracket in E(0)² into V²/(2T). This gives s_q = λV/T, where

λ = √(ε₀T/(e n))

is the Debye length. The net charge is then proportional to the voltage, and there is no bare layer at all.

The two lengths are related by

s₀/λ = √(2V/T) = √(40 000/3) = 115.

This answers the opening question. The Debye length is the distance over which bare ions can hold a voltage of order T. The ion matrix must hold V, and with a fixed charge density its thickness grows as the square root of the voltage.

The Debye length survives as the scale of the blurred edge. In the numerical solution for the example, the electron density rises from 10% to 90% of n over 3.45 λ = 0.44 mm. This is 3% of s₀, so treating the edge as a plane is a fair description of the profile, and a much better one of the total charge.

## Second half: adding up pairs of charge sheets

The symbols carry over. The distance from the electrode is x, the layer's edge is at s, the voltage between electrode and plasma has magnitude V, and n is the ion density. For uniform, motionless ions the first half found s₀ = √(2ε₀V/(e n)), which is 14.87 mm at 20 kV and 10¹⁰ cm⁻³. The Debye length is λ = 0.129 mm. The electrons respond on the scale 1/ωₑ = 0.177 ns, and if the wall charge rises linearly in 10 ns they end within 3.5% of s₀ from their static place.

**The same result without a differential equation**

Take a closed surface with one flat face inside the metal electrode and the other in the field-free plasma. No field passes through either face, so by Gauss's law the enclosed charge is zero. The electrode surface thus carries exactly as much negative charge as the layer holds positive charge.

Now cut the layer into thin sheets. The sheet between x and x + dx carries the charge e n(x) dx per area. The density may depend on position, since nothing so far requires it to be uniform. Pair each sheet with an equal and opposite part of the charge on the electrode. Each pair is a plane capacitor with gap x. Its field has the magnitude e n(x) dx/ε₀ between the plates and is zero outside them. The pair therefore contributes the voltage

dV = (e n(x) dx/ε₀) × x.

Fields and potentials of separate charges add, so the total voltage is the sum over all pairs:

V = (e/ε₀) ∫₀ˢ x n(x) dx.

This is the moment rule: the voltage is set by the charge in the layer, weighted with its distance from the electrode. For uniform n the integral is n s²/2, and

V = e n s²/(2ε₀), so s = √(2ε₀V/(e n)) = s₀.

The factor 2 has a simple meaning here. The layer's charge per area is e n s, and its average distance from the wall is s/2. The voltage is that of a capacitor with this charge and this average gap.

Two derivations, one from Poisson's equation and one from pairs of charge sheets, have given the same thickness s₀ for a layer of uniform, motionless ions. It remains to apply the moment rule to non-uniform and moving ions, to see how fast a pulse must rise for s₀ to hold, and to compare what the two derivations assume.
